# Reading a forbidden window for every Cu–Au chain from three band edges

## Model and data

An infinite chain has one atom at each $x=na$, labelled Cu or Au in any order. The model potential is

$$V(x)=\sum_n g_n\,\delta(x-na),\qquad g_n=-\gamma_n<0,$$

where $\gamma_n$ is either $\gamma_{\rm Cu}$ or $\gamma_{\rm Au}$. The particle has the free-electron mass $m$. Energies are counted from the constant potential between the atoms, and $w=-E$ is the depth of a level below that zero. An energy is called allowed if the Schrödinger equation has a nonzero bounded solution there.

The readings below were made for this exercise and rounded as data are. They refer to the negative-energy bands of the two pure chains.

| Reading | Depth (eV) |
|---|---|
| $w_1$: bottom of the Au band | 8.93 |
| $w_2$: top of the Au band | 8.16 |
| $w_3$: top of the Cu band | 5.84 |

Each reading has an independent standard error $\sigma=$ 0.02 eV. The unknowns are $a$, $\gamma_{\rm Au}$ and $\gamma_{\rm Cu}$. The aim is an energy window that is forbidden in every mixture of the two species.

## From deltas to a nearest-neighbour chain

Let $E=\hbar^2K^2/2m$ and $\psi_n=\psi(na)$. For $\sin Ka\neq0$, the wave between two neighbouring atoms is fixed by its end values:

$$\psi(x)=\frac{\psi_n\sin K[(n+1)a-x]+\psi_{n+1}\sin K(x-na)}{\sin Ka}.$$

The delta at $na$ makes the slope jump by $(2mg_n/\hbar^2)\psi_n$. Inserting the slopes on both sides gives

$$\psi_{n+1}+\psi_{n-1}=2f_n\psi_n,\qquad f_n=\cos Ka+\frac{mg_n}{\hbar^2K}\sin Ka .$$

This is a nearest-neighbour tight-binding equation with site disorder. A chain with hopping $t$ and site energies $\varepsilon_n$ has the same form with $f_n=(E-\varepsilon_n)/2t$.

For $E<0$ put $K=i\kappa$, with $\kappa=\sqrt{2mw}/\hbar$ and $\beta_n=m\gamma_n/\hbar^2$:

$$f_n=\cosh\kappa a-\frac{\beta_n}{\kappa}\sinh\kappa a .$$

## The Saxon–Hutner theorem

**Claim.** If $|f_n|\ge1+\delta$ at every site, with one $\delta>0$, the energy is forbidden.

**Proof.** Take a nonzero solution and suppose first that $|\psi_1|\ge|\psi_0|$. Then $\psi_1\ne0$, since otherwise all $\psi_n$ would vanish. Whenever $|\psi_n|\ge|\psi_{n-1}|$,

$$|\psi_{n+1}|\ge2|f_n||\psi_n|-|\psi_{n-1}|\ge(1+2\delta)|\psi_n| .$$

The condition is thus handed on from site to site, and the solution grows without bound to the right. If instead $|\psi_0|>|\psi_1|$, the same steps run to the left. No nonzero solution is bounded.

In a pure chain, $|f|\le1$ allows the Bloch solution $\psi_n=e^{inka}$ with $\cos ka=f$, so the forbidden energies are those with $|f|>1$. With two species, the smaller of the two values of $|f|-1$ serves as $\delta$. An energy forbidden in both pure chains is therefore forbidden in any ordered or random mixture. The signs of $f_{\rm Cu}$ and $f_{\rm Au}$ may differ.

## Band edges

Define

$$B(\kappa,a)=\kappa\tanh\frac{\kappa a}{2},\qquad T(\kappa,a)=\kappa\coth\frac{\kappa a}{2}.$$

Half-angle formulas give

$$f-1=\frac{\sinh\kappa a}{\kappa}\,(B-\beta),\qquad f+1=\frac{\sinh\kappa a}{\kappa}\,(T-\beta).$$

Both $B$ and $T$ rise with $\kappa$. The band bottom therefore obeys $B=\beta$, and the band top obeys $T=\beta$.

## Inferring the parameters

Let $\kappa_i$ belong to $w_i$.

1. **Spacing.** Both Au edges share one $\beta_{\rm Au}$, so $B(\kappa_1,a)=T(\kappa_2,a)$. As $a$ grows from zero, the left side rises from 0 towards $\kappa_1$, and the right side falls from infinity towards $\kappa_2<\kappa_1$. There is one solution, $a=$ 2.999 Å.
2. **Au strength.** $\gamma_{\rm Au}=\hbar^2B(\kappa_1,a)/m=$ 11.432 eV Å.
3. **Cu strength.** $\gamma_{\rm Cu}=\hbar^2T(\kappa_3,a)/m=$ 9.906 eV Å.
4. **Unmeasured edge.** The bottom of the Cu band follows from $B(\kappa_4,a)=\beta_{\rm Cu}$. Its depth is $w_4=$ 6.91 eV.

For $w_4<w<w_2$, the Au value satisfies $T<\beta_{\rm Au}$, so $f_{\rm Au}<-1$. The Cu value satisfies $B>\beta_{\rm Cu}$, so $f_{\rm Cu}>1$. The theorem forbids this whole window in every mixture. Its width is $\Delta=w_2-w_4=$ 1.25 eV.

## How data errors carry through

Errors are treated to first order. With $y=\kappa a/2$, the partial derivatives are

$$B_\kappa=\tanh y+\frac{y}{\cosh^2y},\quad B_a=\frac{\kappa^2}{2\cosh^2y},\quad T_\kappa=\coth y-\frac{y}{\sinh^2y},\quad T_a=-\frac{\kappa^2}{2\sinh^2y}.$$

Here $T_\kappa=(\sinh2y-2y)/(2\sinh^2y)>0$, which confirms that $T$ rises with $\kappa$. A depth error gives $d\kappa_i=m\,dw_i/(\hbar^2\kappa_i)$.

**Spacing.** Differentiating $B(\kappa_1,a)=T(\kappa_2,a)$ gives $da=\alpha_1dw_1+\alpha_2dw_2$, with

$$\alpha_1=-\frac{mB_\kappa(\kappa_1)}{\hbar^2\kappa_1D},\quad \alpha_2=\frac{mT_\kappa(\kappa_2)}{\hbar^2\kappa_2D},\quad D=B_a(\kappa_1)-T_a(\kappa_2).$$

**Strengths.** The errors of $a$ and of the edges combine as

$$d\gamma_{\rm Au}=\frac{B_\kappa(\kappa_1)}{\kappa_1}dw_1+\frac{\hbar^2}{m}B_a(\kappa_1)\,da,\qquad
d\gamma_{\rm Cu}=\frac{T_\kappa(\kappa_3)}{\kappa_3}dw_3+\frac{\hbar^2}{m}T_a(\kappa_3)\,da .$$

**Window.** Differentiating $B(\kappa_4,a)=T(\kappa_3,a)$ gives $dw_4=c\,dw_3-\eta\,da$, with

$$c=\frac{\kappa_4T_\kappa(\kappa_3)}{\kappa_3B_\kappa(\kappa_4)},\qquad
\eta=\frac{\hbar^2\kappa_4}{m}\,\frac{B_a(\kappa_4)-T_a(\kappa_3)}{B_\kappa(\kappa_4)} .$$

Hence

$$d\Delta=\eta\alpha_1\,dw_1+(1+\eta\alpha_2)\,dw_2-c\,dw_3 .$$

The three coefficients are -1.19, 2.06 and -0.85. Since the readings are independent,

$$\sigma_\Delta=\sigma\sqrt{(\eta\alpha_1)^2+(1+\eta\alpha_2)^2+c^2}.$$

The other standard errors follow in the same way, after $da$ has been written out in $dw_1$ and $dw_2$.

| Quantity | Value | Standard error |
|---|---|---|
| $a$ (Å) | 2.999 | 0.024 |
| $\gamma_{\rm Au}$ (eV Å) | 11.432 | 0.009 |
| $\gamma_{\rm Cu}$ (eV Å) | 9.906 | 0.020 |
| $w_4$ (eV) | 6.91 | 0.04 |
| $\Delta$ (eV) | 1.25 | 0.05 |

The reading $w_2$ enters $\Delta$ twice with the same sign: directly, and through $a$. Adding the errors of $w_2$ and $w_4$ in quadrature, as if they were independent, would therefore give too small a $\sigma_\Delta$. The inferred width exceeds ten times its standard error.

## Check on a mixture

At the middle of the window, $f_{\rm Au}=$ -2.25 and $f_{\rm Cu}=$ 2.58. The guaranteed growth factor per site, in at least one direction, is $1+2\delta=$ 3.51.

Take a chain that repeats the six-atom cell Cu–Cu–Au–Cu–Au–Au. One site is crossed with

$$\begin{pmatrix}\psi_{n+1}\\ \psi_n\end{pmatrix}=\begin{pmatrix}2f_n&-1\\1&0\end{pmatrix}\begin{pmatrix}\psi_n\\ \psi_{n-1}\end{pmatrix}.$$

Each matrix has determinant 1, so a Bloch solution with phase $\theta$ per cell needs half the trace of the six-matrix product to equal $\cos\theta$. The magnitude of that half-trace is 6830, which exceeds 1. This mixture has no Bloch state at that energy, as the theorem requires.